\section*{Convexity and the stability of ordered shear-plane oxides at zero temperature}

\section{The decision: which cells belong on the hull?}

A calculation of the phase diagram of a reduced oxide needs a list of structures. If the metal dioxide loses oxygen by forming parallel shear planes, the candidates are the ordered compounds $M_nO_{2n-1}$, one for each spacing $n$, and the list has no natural end. One must decide how many members to compute, how accurately, and whether a member that falls above the convex hull signals an error or physics. The answer depends on the interaction between planes.

I take flat, parallel, identical planes in a stack of metal layers. A plane removes one oxygen atom per metal site of a layer. A block of $n$ layers with one plane therefore has composition $M_nO_{2n-1}$, or
\[
\frac{\mathrm O}{M}=2-x,\qquad x=\frac1n ,
\]
where $x$ is both the number of planes per layer and the number of missing oxygens per metal atom. Plane energies are given per missing oxygen, and the energy $e$ per metal atom, with the perfect dioxide at zero.

An isolated plane costs $\varepsilon$ when the oxygen removed goes into O$_2$ at rest. Two planes $r$ layers apart repel with
\[
V(r)=Aq^r,\qquad q=e^{-1/\xi},\qquad A>0,
\]
where $\xi$ is the decay length in layers. If the oxygen chemical potential, measured from half an O$_2$ molecule, is $\Delta\mu_{\rm O}$, a plane costs $\varepsilon+\Delta\mu_{\rm O}$. With $m=-\Delta\mu_{\rm O}$, the stable state at $T=0$ minimizes $e-mx$. A larger $m$ means a more reducing atmosphere.

\section{Simple case: neighbouring planes only}

Let each plane feel only the next one. A uniform array has $e_n=[\varepsilon+V(n)]/n$. Members $n$ and $n+1$ coexist when $m$ equals the slope of the line joining them. Since $1/n-1/(n+1)=1/[n(n+1)]$,
\begin{align*}
s_n&=n(n+1)(e_n-e_{n+1})\\
&=(n+1)[\varepsilon+V(n)]-n[\varepsilon+V(n+1)]\\
&=\varepsilon+(n+1)V(n)-nV(n+1).
\end{align*}
Member $n$ is preferred to both neighbours for $s_n<m<s_{n-1}$. The width of this window is
\begin{align*}
s_{n-1}-s_n&=nV(n-1)-(n-1)V(n)\\
&\quad-(n+1)V(n)+nV(n+1)\\
&=n[V(n-1)+V(n+1)-2V(n)].
\end{align*}
The bracket is a second difference. For the exponential it equals $Aq^n(q^{-1}+q-2)=Aq^{n-1}(1-q)^2$, which is positive.

A limit shows which property matters. If $V(r)=a-br$ over the range concerned, the planes repel and the repulsion decays, yet the second difference vanishes and no member has a window. Convexity of $V$ stabilizes the series; repulsion alone does not.

This case also has a degeneracy. A stack containing gaps $n$ and $n+1$ has an energy that depends on how many gaps of each kind it has, not on their order. Ordered intergrowths and separated phases then have equal energy, and $e$ is a straight line between neighbouring members. The true energy is thus convex, but not strictly convex, in $x$.

\section{All pairs: a smooth function and its limits}

Now let every pair of planes interact. In a uniform array the $k$-th neighbour is at distance $kn$, so the interaction per plane, each pair counted once, is
\[
W(n)=\sum_{k\ge1}V(kn)=A\sum_{k\ge1}q^{kn}=\frac{Aq^n}{1-q^n}.
\]
Treat $n=1/x$ as continuous and define $g(x)=x[\varepsilon+W(1/x)]$. Because $dW(1/x)/dx=-W'(1/x)/x^2$,
\begin{align*}
g'&=\varepsilon+W(1/x)-\frac{W'(1/x)}{x},\\
g''&=-\frac{W'}{x^2}+\frac{W'}{x^2}+\frac{W''}{x^3}
=\frac{W''(1/x)}{x^3}.
\end{align*}
The first two terms of $g''$ come from differentiating $W$ and the factor $1/x$, and they cancel. Since $W''(y)=\sum_k k^2Aq^{ky}/\xi^2>0$, $g$ is strictly convex.

This does not yet settle the question. Spacings such as $4.5$ do not exist on the lattice, and $g$ says nothing about non-uniform arrays. It must first be shown to be a lower bound.

\section{Every arrangement lies on or above the bound}

Take any periodic cell with $P$ planes in $N$ layers, so $x=P/N$. Let $d_{i,k}$ be the distance from plane $i$ to its $k$-th neighbour on one side. Summed over $i$, each gap is counted $k$ times, hence
\[
\sum_i d_{i,k}=kN,\qquad \frac1P\sum_i d_{i,k}=\frac kx .
\]
A convex function lies above its tangent. With the tangent taken at $c=k/x$,
\[
\sum_iV(d_{i,k})\ge PV(c)+V'(c)\sum_i(d_{i,k}-c)=PV(k/x),
\]
because the deviations from the mean sum to zero. Adding all $k$ and the plane costs, and dividing by $N$, gives
\[
e\ge x\Big[\varepsilon+\sum_kV(k/x)\Big]=g(x).
\]
Strict convexity allows equality for $k=1$ only if every gap equals $1/x$. At $x=1/n$ the uniform array reaches the bound, and it is the only array that does, apart from translations.

Phase separation is covered too. Let phases of densities $x_j$ occupy fractions $w_j$ of the layers, with $\sum_jw_jx_j=1/n$. Then
\[
\sum_jw_je(x_j)\ge\sum_jw_jg(x_j)\ge g(1/n)=e_n,
\]
and the second inequality is strict unless all $x_j=1/n$. Each member is therefore a vertex of the hull of shear-plane structures. The strictly convex object is the bound $g$, which touches the true energy at the members.

\section{The lattice energy between members}

The width of a window requires the true energy near $x=1/n$. Let $\hat V$ join the values of $V$ at neighbouring integers by straight lines. For $c=k/x$ between integers $f$ and $f+1$, let $L$ be the line through $V(f)$ and $V(f+1)$. The difference $V-L$ is convex and vanishes at both points, so it is not negative outside the interval between them. All integer distances lie outside or at its ends. Replacing the tangent by $L$ in the previous argument gives the sharper bound
\[
\sum_iV(d_{i,k})\ge P\hat V(k/x).
\]
It is reached if all $k$-th neighbour distances are $f$ or $f+1$. Placing plane $i$ at layer $\lfloor i/x\rfloor$ achieves this for every $k$ at once, since $\lfloor a+c\rfloor-\lfloor a\rfloor$ is $\lfloor c\rfloor$ or $\lfloor c\rfloor+1$, and is $c$ itself if $c$ is an integer. Thus, for rational $x$,
\[
e(x)=x\Big[\varepsilon+\sum_{k\ge1}\hat V(k/x)\Big].
\]

This formula was tested by enumerating all 130\,997 non-empty arrangements on rings of 6 to 16 layers, with the parameters of Section~7. The lowest energy at each density agreed with it to $1.7\times10^{-15}$ eV per metal atom. Where a uniform array fitted the ring, its translations were the only minima.

\section{Stability windows}

On a segment where $\hat V(y)=a+by$, the term $x\hat V(k/x)$ equals $ax+bk$. Its slope in $x$ is $a$, the intercept of the segment at $y=0$. For the segment from $f$ to $f+1$,
\[
a_f=V(f)-f[V(f+1)-V(f)].
\]
For the segment from $f-1$ to $f$ the intercept is $a_{f-1}=V(f)-f[V(f)-V(f-1)]$. Therefore
\[
a_{f-1}-a_f=f[V(f+1)+V(f-1)-2V(f)]>0 .
\]
Raising $x$ lowers $k/x$ and so raises the slope: $e(x)$ is convex, and its one-sided slopes are the limits of stability.

At $x=1/n$ every $k/x=kn$ is an integer, so every term has a kink. Just below this density the segment from $kn$ to $kn+1$ applies. The exponential decay permits term-by-term slopes, and the lower edge is
\begin{align*}
m_n^-&=\varepsilon+\sum_k\{V(kn)+kn[V(kn)-V(kn+1)]\}\\
&=\varepsilon+A\sum_kq^{kn}[1+kn(1-q)]\\
&=\varepsilon+\frac{Aq^n}{1-q^n}+\frac{An(1-q)q^n}{(1-q^n)^2},
\end{align*}
where $\sum_kz^k=z/(1-z)$ and $\sum_kkz^k=z/(1-z)^2$ were used with $z=q^n$. The width is the sum of the slope jumps:
\begin{align*}
\Delta m_n&=\sum_kkn[V(kn+1)+V(kn-1)-2V(kn)]\\
&=An\frac{(1-q)^2}{q}\sum_kkq^{kn}
=\frac{An(1-q)^2q^{n-1}}{(1-q^n)^2}.
\end{align*}

Two limits test the result. For $n\gg\xi$ the denominator tends to one and the nearest-neighbour width returns. Each window is finite, but shrinks exponentially, while its lower edge tends to $\varepsilon$.

For $\xi\gg n$, $1-q\approx1/\xi$ and $1-q^n\approx n/\xi$. To leading order $\Delta m_n\approx A/n$ and $m_n^-\approx\varepsilon+2A\xi/n$. The lower edges of members $n+1$ and $n$ are then $2A\xi/[n(n+1)]$ apart in $m$, and the window of member $n+1$, of width $A/(n+1)$, fills a fraction $n/(2\xi)$ of that distance. The rest belongs to ordered intergrowths, so a long-range repulsion keeps every member stable, but the members with $n\ll\xi$ fill only a small part of their range of $m$.

\section{Numbers in the regime of reduced rutile}

I choose $\varepsilon=3.8$ eV, $A=0.5$ eV and $\xi=1.5$ layers, so $q=0.5134$. A layer is $0.17$ nm thick and has $0.18$ nm$^2$ per site. For $n=4$, $V(4)=34.74$ meV and $q^4=34.74/500=0.0695$. The nearest-neighbour width is
\[
4(34.74)\frac{(0.4866)^2}{0.5134}\ \mathrm{meV}=64.1\ \mathrm{meV}.
\]
Division by $(1-0.0695)^2=0.866$ gives the all-pair width, $74.0$ meV.

An ideal gas has $\mu_{\mathrm O_2}=kT\ln p+\text{const}$ at fixed temperature, and an oxygen atom carries half of it. A window thus spans
\[
\Delta\log_{10}p=\frac{2\Delta m_n}{kT\ln10}
\]
decades of oxygen pressure. At 1300 K, $kT=112.0$ meV, and $n=4$ spans $2(74.0)/(112.0\times2.303)=0.57$ decades. These are zero-temperature solid energies combined with a hot gas, and serve as a scale.

\begin{center}
\begin{tabular}{cccc}
$n$ & $m_n^-$ (eV) & $\Delta m_n$ (meV) & decades\\
4 & 3.915 & 74.0 & 0.57\\
5 & 3.865 & 44.2 & 0.34\\
6 & 3.837 & 26.3 & 0.20\\
7 & 3.821 & 15.5 & 0.12\\
8 & 3.812 & 9.0 & 0.07\\
9 & 3.807 & 5.2 & 0.04
\end{tabular}
\end{center}

The upper edge for $n=5$ is $3.9094$ eV and the lower edge for $n=4$ is $3.9154$ eV. The $6.0$ meV between them belongs to intergrowths. The simplest alternates gaps 4 and 5. Compared with separated phases, it replaces second-neighbour distances 8 and 10 by 9, gaining
\[
\tfrac12[V(8)+V(10)-2V(9)]=\tfrac12V(9)\frac{(1-q)^2}{q}=0.29\ \mathrm{meV}
\]
per missing oxygen. Farther neighbours raise the gain to $0.32$ meV. If intergrowths are left out of the hull, the window of $n=4$ appears as $88.3$ meV instead of $74.0$ meV.

The accuracy needed follows from comparing two blocks $n$ with one block $n-1$ and one $n+1$. Both sets have $2n$ layers and two planes, so with nearest neighbours member $n$ lies below the mixture by
\[
\frac{V(n-1)+V(n+1)-2V(n)}{2n}
\]
per metal atom. This is $16.0/8=2.0$ meV for $n=4$, but $0.57/18=0.03$ meV for $n=9$. A calculation whose error in this difference is 1 meV per metal atom can place $n=4$ below the mixture of its neighbouring members, but cannot decide about $n=9$. Against intergrowths, which lie closer in composition, the margin is smaller still.

\section{A competing phase}

The proof compares shear-plane structures with one another. Add another phase, such as a sesquioxide, at $x_c>1/n$ with energy $e_c=x_c(\varepsilon+D)$. Member $n$ beats it if $e_n-m/n<e_c-mx_c$, that is, if
\[
m<M_n=\frac{e_c-e_n}{x_c-1/n}
=\varepsilon+\frac{Dx_c-W(n)/n}{x_c-1/n}.
\]
It keeps a window if $m_n^-<M_n$. For $D\le0$, $M_n<\varepsilon<m_n^-$, and every member with $1/n<x_c$ is lost. For $D>0$, as $n$ grows $M_n\to\varepsilon+D$ while $m_n^-\to\varepsilon$, so at most a finite number of members can be lost.

Take $x_c=1/2$ and $D=90$ meV. For $n=4$, $W(4)=34.74/0.9305=37.3$ meV and
\[
M_4-\varepsilon=\frac{45.0-9.3}{0.25}\ \mathrm{meV}=143\ \mathrm{meV}.
\]
This exceeds $m_4^--\varepsilon=115$ meV, so $n=4$ survives, but its window is cut from 74 to about 27 meV. Member 3 is lost. With $D=30$ meV the lowest survivor is $n=6$, and with $D=10$ meV it is $n=8$. The low end of the series is thus set by the competitor, not by the repulsion alone.

\section{Where convexity fails}

\subsection{An even--odd term}

Suppose the electronic structure adds an alternation, $V(n)=Aq^n[1+b(-1)^n]$ with $b>0$. With nearest neighbours, the second difference at even $n$ is
\[
Aq^n[(q^{-1}+q)(1-b)-2(1+b)].
\]
It is positive if
\[
b<\frac{q^{-1}+q-2}{q^{-1}+q+2}=\left(\frac{1-q}{1+q}\right)^2=0.103 .
\]
A modulation of 11\% is enough to remove the even members. With all pairs, the stack alternating gaps $n-1$ and $n+1$ changes only the odd-$k$ distances, from $kn$ to $kn\pm1$, so it undercuts an even member at the same threshold. A hull built from members alone would still keep $n=4$ and $6$ at $b=0.11$. At $b$ 10\% above the threshold the potential is still positive and decreasing, since its larger step ratio is $q(1+b)/(1-b)=0.65$. A hull of nearest-neighbour energies was tested for members 4 to 15: all were vertices at $0.9$ times the threshold, and only the odd ones at $1.1$ times. A missing member can therefore be physics.

\subsection{A long-range attraction}

A van der Waals attraction decays as a power and outlasts any exponential. For atoms attracting as $-C/r^6$ with number density $\rho$, two sheets of thickness $t\ll d$ have the energy per area
\[
-C\rho^2t^2\int_0^\infty\frac{2\pi R\,dR}{(R^2+d^2)^3}
=-\frac{\pi C\rho^2t^2}{2d^4}=-\frac{Ht^2}{2\pi d^4},
\]
with $H=\pi^2C\rho^2$. Let the total $W$ now have a negative minimum at $n_0$. Apart from the common term $\varepsilon x$, member $n$ has energy $W(n)/n$. The line from the perfect oxide to $n_0$ has the value $W(n_0)/n$ at the same composition, which is lower. All $n>n_0$ therefore leave the hull.

With a rough $H=10^{-20}$ J and $t=0.2$ nm, the attraction at $n=9$ is $0.013$ meV, about 1\% of $V(9)=1.24$ meV. The last uniform member is $n_0=24$, a spacing of $4.1$ nm; it moves to 28 or 18 if $H$ is ten times smaller or larger. The interaction there is only $-0.2\ \mu$eV per missing oxygen. Because planes are extended, this still adds up to $kT$ at 1300 K for a patch about 300 nm across. The cutoff is nevertheless a result for static energies at $T=0$: a vibrational term of even $1\ \mu$eV per missing oxygen that varies with $n$ can move the cutoff or, if it acts as a repulsion of sufficiently long range, remove it.

\section{Temperature and the real oxides}

Moving one plane of a uniform array by one layer changes its $k$-th neighbour distances on the two sides to $kn\pm1$. The cost per site is
\[
\sum_k[V(kn+1)+V(kn-1)-2V(kn)]=\frac{A(1-q)^2q^{n-1}}{1-q^n},
\]
or $17.2$ meV for $n=4$ and $0.57$ meV for $n=9$. At 1300 K this equals $kT$ for a patch of $6.5$ sites ($1.2$ nm$^2$) and of 196 sites ($35$ nm$^2$), respectively. The cost of the ledge around the patch is omitted, so these areas measure how weakly the repulsion holds a plane in place; they do not predict the disorder.

Vibrations also limit the static picture. A classical mode of frequency $\omega$ has free energy $kT\ln(\hbar\omega/kT)$, so a 1\% rise adds $kT\ln1.01=1.1$ meV. A shift common to all members changes $\varepsilon$ and leaves their windows relative to one another intact. If the competing phase does not shift equally, however, $D$ changes too: in the example with $D=90$ meV, a common rise of 14 meV per missing oxygen removes $n=4$. A shift $\delta$ per missing oxygen in member $n$ alone narrows its nearest-neighbour window by $2n\delta$, through the term $-2nV(n)$. For $n=9$, $\delta=5.2/18=0.29$ meV closes it against the neighbouring members; intergrowths that do not shift close it sooner. A 1\% change of one mode per missing oxygen, if confined to that member, is four times as large.

The real case is the titanium series Ti$_n$O$_{2n-1}$, whose ordered members from $n=4$ to about 9 are well established. The layer thickness, site area and a cost near 4 eV per oxygen are roughly those of reduced rutile; $A$, $\xi$ and $D$ are round choices, and I cannot vouch that they are typical. The exponential pair form is itself an assumption: real planes also couple through lattice strain, which need not be convex or pairwise. The start at $n=4$ follows from the chosen $D$ and is no prediction. Even the sign of $D$ may differ. Tabulated 298 K enthalpies, uncertain by tens of meV, give about $3.82$ eV per oxygen for Ti$_2$O$_3$ and $3.88$ eV for Ti$_4$O$_7$. With $W(4)=37$ meV this means $D\approx-20$ meV, for which a static hull loses every member. The tabulated entropy gain on forming Ti$_4$O$_7$ from Ti$_2$O$_3$ and $2\,$TiO$_2$, about 21 J/(mol K) or roughly $0.3$ eV at 1300 K, is far larger than this margin. Real shear planes also remove half a layer of thickness, so the $k$-th neighbour is at $kn-k/2$. With the nearest-neighbour strength held fixed, this widens the $n=4$ window from $74.0$ to $78.6$ meV, or by 6\%. At larger $n$ the planes of the titanium oxides change orientation, which breaks the assumption of one $\varepsilon$ for all members.

For the calculation at hand, low members need converged static energies, the competing phase and at least the simplest intergrowths. At high temperature they also need the vibrational free energy of the series relative to the competing phase. For high members at the temperature of use, a static hull can fail if the vibrational free energy per missing oxygen varies irregularly from member to member by a few tenths of a meV. A trend linear in $n$ cancels in the second difference and does not alter the competition among members. If it rises with $n$, however, it can favour the perfect dioxide over the highest members. The remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
plane cost eps = 3.80 eV per missing O
repulsion prefactor A = 0.50 eV per missing O
decay length xi = 1.50 layers = 0.255 nm
decay factor per layer q = 0.5134
layer thickness = 0.17 nm, site area = 0.18 nm^2
temperature = 1300 K, kT = 112.0 meV
arrangements enumerated = 130997
largest enumeration error = 1.7e-15 eV per metal atom
n, O/M, V(n) meV, window low eV, high eV, width meV, decades of p(O2):
4  1.7500  34.742  3.9154  3.9894  74.01  0.574
5  1.8000  17.837  3.8652  3.9094  44.23  0.343
6  1.8333  9.158  3.8371  3.8634  26.29  0.204
7  1.8571  4.702  3.8211  3.8365  15.47  0.120
8  1.8750  2.414  3.8119  3.8209  8.99  0.070
9  1.8889  1.239  3.8067  3.8119  5.17  0.040
n=4 width, nearest neighbours only = 64.08 meV
n=4 width, intergrowths ignored = 88.34 meV
4,5 intergrowth below mixture = 0.319 meV per missing O
competitor: x_c = 0.50, D = 0.09 eV per missing O
lowest surviving member (n >= 3) for D = 0.01 eV: n = 8
lowest surviving member (n >= 3) for D = 0.03 eV: n = 6
lowest surviving member (n >= 3) for D = 0.09 eV: n = 4
critical even-odd modulation b = 0.1034
n=4: one-layer shift costs 17.218 meV per site
n=4: patch with shift cost kT = 6.5 sites = 1.17 nm^2
n=9: one-layer shift costs 0.573 meV per site
n=9: patch with shift cost kT = 195.5 sites = 35.19 nm^2
1% shift of one classical mode = 1.11 meV
Hamaker constant = 1.0e-20 J, sheet = 0.20 nm
van der Waals pair energy at n=9 = -0.0131 meV
last member with van der Waals: n = 24 (spacing 4.08 nm)
interaction energy there = -223.1 neV per missing O
n=4 width with half-layer collapse = 78.59 meV
\end{verbatim}
